# Landau Diamagnetism and de Haas–van Alphen Oscillations of Free Electrons: test program

```python
"""
Magnetization of a non-interacting electron gas in a uniform field B.
Result under test, with w = hbar e B / m* and D = dn/dmu (both spins):
  steady part:  M = muB^2 D B [ (g/2)^2 - (1/3)(m/m*)^2 ]
  oscillations: M = -D w^(3/2) sqrt(mu)/(2 sqrt2 pi B) * sum_p (-1)^p p^(-3/2)
                    * R_T * R_S * sin(2 pi p mu/w - pi/4)
  R_T = X/sinh X, X = 2 pi^2 p kT/w;  R_S = cos(pi p g m*/(2m)).
The reference is an explicit sum over Landau levels, spins and k along B.
mu: chemical potential, g: spin factor, mass: m*/m, M: magnetic moment/volume.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import fresnel, expit

e, h, hbar, kB = const.e, const.h, const.hbar, const.k
m_e, mu0 = const.m_e, const.mu_0
muB = e * hbar / (2 * m_e)
pi = np.pi


def momentum_step(a_max):
    """Trapezoid step resolving the Fermi edge; momentum in sqrt(2 m kT)."""
    return pi / (2 * np.sqrt(max(a_max, 1.0))) * 2 * pi / 36


def level_sum(mu_eV, T, B, mass=1.0, g=2.0):
    """Grand potential (J/m^3), density (1/m^3), M (A/m) from the levels."""
    m, kT, mu = mass * m_e, kB * T, mu_eV * e
    spin_slope = g * muB / 2
    a_max = (mu + spin_slope * B) / kT
    step = momentum_step(a_max)
    q2 = (step * np.arange(int(np.sqrt(max(a_max, 0) + 40) / step) + 2))**2
    # states per area, times the k integral over both directions
    states = (e * B / h) * 2 * np.sqrt(2 * m * kT) / hbar / (2 * pi)
    log_total = occ_total = slope_total = 0.0
    for spin in (1, -1):
        n = 0
        while True:
            slope = hbar * e / m * (n + 0.5) + spin * spin_slope
            a = (mu - slope * B) / kT
            if a < -40:
                break
            count = int(np.sqrt(max(a, 0) + 40) / step) + 1
            x = a - q2[:count]
            t = np.exp(-np.abs(x))
            logs = np.log1p(t) + np.maximum(x, 0)
            occ = np.where(x > 0, 1.0, t) / (1 + t)
            log_total += step * (logs.sum() - logs[0] / 2)
            occ_sum = step * (occ.sum() - occ[0] / 2)
            occ_total += occ_sum
            slope_total += occ_sum * slope
            n += 1
    omega = -states * kT * log_total
    return omega, states * occ_total, -omega / B - states * slope_total


def one_spin_density(mu, T, mass=1.0):
    """Zero-field density of one spin species, mu in J."""
    kT = kB * T
    a = mu / kT
    step = momentum_step(a)
    q2 = (step * np.arange(int(np.sqrt(max(a, 0) + 40) / step) + 2))**2
    integral = step * np.sum(q2 * expit(a - q2))
    return (2 * mass * m_e * kT)**1.5 / (2 * pi**2 * hbar**3) * integral


def pauli_direct(mu_eV, T, B, mass=1.0, g=2.0):
    """Spin magnetization from the two spin populations."""
    z = g * muB * B / 2
    return g * muB / 2 * (one_spin_density(mu_eV * e + z, T, mass)
                          - one_spin_density(mu_eV * e - z, T, mass))


def dos(mu_eV, mass=1.0):
    return ((2 * mass * m_e)**1.5 * np.sqrt(mu_eV * e)
            / (2 * pi**2 * hbar**3))


def steady_formula(mu_eV, B, mass=1.0, g=2.0):
    return muB**2 * dos(mu_eV, mass) * B * ((g / 2)**2 - 1 / (3 * mass**2))


def oscillation_scale(mu_eV, B, mass=1.0):
    w = hbar * e * B / (mass * m_e)
    return (dos(mu_eV, mass) * w**1.5 * np.sqrt(mu_eV * e)
            / (2 * np.sqrt(2) * pi * B))


def oscillation_formula(mu_eV, T, B, mass=1.0, g=2.0):
    w = hbar * e * B / (mass * m_e)
    p = np.arange(1, 41)
    X = 2 * pi**2 * p * kB * T / w
    terms = ((-1.0)**p * p**-1.5 * X / np.sinh(X) * np.cos(pi * p * g * mass / 2)
             * np.sin(2 * pi * p * mu_eV * e / w - pi / 4))
    return -oscillation_scale(mu_eV, B, mass) * terms.sum()


# Fourier integral of the zero-temperature summand: quadrature vs Fresnel form
x0 = 5.3
for p in (1, 2):
    numeric = quad(lambda x: (x0 - x)**1.5 * np.cos(2 * pi * p * x), 0, x0,
                   limit=200)[0]
    S, C = fresnel(2 * np.sqrt(p * x0))
    J = (np.cos(2*pi*p*x0) * C + np.sin(2*pi*p*x0) * S) / np.sqrt(p)
    closed = (3 * np.sqrt(x0) / (8 * pi**2 * p**2) - 3 * J / (16 * pi**2 * p**2))
    assert abs(numeric - closed) < 1e-7

# Zero-temperature level sum: integral + band-bottom term + Fermi-edge series
p = np.arange(1, 20001)
for x0 in (20.1, 20.6, 40.3):
    explicit = np.sum((x0 - np.arange(int(x0 + 0.5)) - 0.5)**1.5)
    integral, bottom = 0.4 * x0**2.5, -np.sqrt(x0) / 16
    edge = (-3 / (8 * np.sqrt(2) * pi**2)
            * np.sum((-1.0)**p * p**-2.5 * np.cos(2*pi*p*x0 - pi/4)))
    assert abs(explicit - integral - bottom - edge) < 1e-5
    if x0 == 40.3:
        zero_T = (explicit, integral, bottom, edge)

# Thermal factor: average of a cosine over the derivative of the Fermi function
for c in (0.3, 1.2):
    average = quad(lambda z: np.cos(c * z) / (4 * np.cosh(z / 2)**2),
                   -45, 45, limit=300)[0]
    assert abs(average - pi * c / np.sinh(pi * c)) < 1e-8

# Steady regime of the worked example
mu_eV, B, T_warm, T_cold = 0.5, 10.0, 20.0, 1.0
w = hbar * e * B / m_e
landau = level_sum(mu_eV, T_warm, B, g=0.0)[2]
pauli = pauli_direct(mu_eV, T_warm, B)
total_warm = level_sum(mu_eV, T_warm, B)[2]
pauli_formula = muB**2 * dos(mu_eV) * B
assert abs(pauli / pauli_formula - 1) < 1e-4
assert abs(landau / pauli + 1 / 3) < 1e-4
assert abs(total_warm / steady_formula(mu_eV, B) - 1) < 1e-4

# Partly degenerate gas, mu/kT = -0.77: the ratio is still -1/3
classical_ratio = (level_sum(-0.02, 300.0, B, g=0.0)[2]
                   / pauli_direct(-0.02, 300.0, B))
assert abs(classical_ratio + 1 / 3) < 1e-3

# Light mass: the ratio changes by (m/m*)^2
light = 0.2
light_ratio = (level_sum(mu_eV, T_warm, 2.0, mass=light, g=0.0)[2]
               / pauli_direct(mu_eV, T_warm, 2.0, mass=light))
assert abs(light_ratio * light**2 + 1 / 3) < 1e-3

# Oscillatory regime: one full period, same gas, low temperature
frequency = m_e * mu_eV * e / (hbar * e)
k_F = np.sqrt(2 * m_e * mu_eV * e) / hbar
X = 2 * pi**2 * kB * T_cold / w
R_T = X / np.sinh(X)
fundamental = oscillation_scale(mu_eV, B) * R_T
scan = []
for ratio in (432.0, 432.25, 432.5, 432.75):
    field = frequency / ratio
    direct = level_sum(mu_eV, T_cold, field)[2]
    formula = (steady_formula(mu_eV, field)
               + oscillation_formula(mu_eV, T_cold, field))
    assert abs(direct - formula) < 0.005 * fundamental
    scan.append((ratio, field, direct, formula))

omega_cold, n_cold, total_cold = level_sum(mu_eV, T_cold, B)
osc_cold = oscillation_formula(mu_eV, T_cold, B)
formula_cold = steady_formula(mu_eV, B) + osc_cold
assert abs(total_cold - formula_cold) < 0.005 * fundamental

# Fixed density: one Newton step in mu restores the zero-field density
n_zero = 2 * one_spin_density(mu_eV * e, T_cold)
shift = -(n_cold - n_zero) / dos(mu_eV)
_, n_fixed, M_fixed = level_sum(mu_eV + shift / e, T_cold, B)
assert abs(n_fixed - n_zero) < 0.1 * abs(n_cold - n_zero)
assert abs(M_fixed - total_cold) < 0.05 * fundamental

# Spin factor: for m* = m/2 and g = 2 the fundamental must vanish
half, mu_half = 0.5, 0.2
F_half = half * m_e * mu_half / hbar
spin_zero = []
for ratio in (86 + 3 / 16, 86 + 7 / 16):
    field = F_half / ratio
    direct = level_sum(mu_half, T_cold, field, mass=half)[2]
    formula = (steady_formula(mu_half, field, half)
               + oscillation_formula(mu_half, T_cold, field, half))
    assert abs(direct - formula) < 0.01 * oscillation_scale(mu_half, field, half)
    spin_zero.append((ratio, direct, formula))
# the moment of the level sum is minus the field derivative of its potential
dB = 1e-5 * field
slope = (level_sum(mu_half, T_cold, field + dB, mass=half)[0]
         - level_sum(mu_half, T_cold, field - dB, mass=half)[0]) / (2 * dB)
assert abs(-slope - direct) < 1e-3 * abs(direct)

# Temperature at which the fundamental amplitude equals the Landau term
cold_ratio = oscillation_scale(mu_eV, B) / (pauli_formula / 3)
X_equal = brentq(lambda X: cold_ratio * X / np.sinh(X) - 1, 1e-3, 50)
T_equal = X_equal * w / (2 * pi**2 * kB)

print("Model gas: m* = m, g = 2")
print(f"chemical potential          {mu_eV:.3f} eV")
print(f"field B                     {B:.2f} T")
print(f"Landau spacing w            {w/e*1e3:.5f} meV")
print(f"mu/w                        {mu_eV*e/w:.3f}")
print(f"Fermi wavenumber            {k_F:.4e} 1/m")
print(f"zero-field density          {n_zero:.4e} 1/m^3")
print(f"density of states D         {dos(mu_eV)*e:.4e} 1/(eV m^3)")
print(f"Steady regime, T = {T_warm:.0f} K, kT = {kB*T_warm/e*1e3:.4f} meV")
print(f"M Pauli, populations        {pauli:.4f} A/m")
print(f"M Pauli, formula            {pauli_formula:.4f} A/m")
print(f"M Landau, level sum         {landau:.4f} A/m")
print(f"ratio Landau/Pauli          {landau/pauli:.6f}")
print(f"M total, level sum          {total_warm:.4f} A/m")
print(f"chi Pauli  (SI, mu0 M/B)    {mu0*pauli/B:.4e}")
print(f"chi Landau (SI, mu0 M/B)    {mu0*landau/B:.4e}")
print(f"chi total  (SI, mu0 M/B)    {mu0*total_warm/B:.4e}")
print(f"ratio, partly degenerate gas (mu = -0.02 eV, 300 K, 10 T) {classical_ratio:.6f}")
print(f"ratio, m* = 0.2 m (0.5 eV, 20 K, 2 T)  {light_ratio:.4f}")
print("Zero-temperature sum of (x0-n-1/2)^(3/2), x0 = 40.3")
print(f"explicit sum                {zero_T[0]:.6f}")
print(f"integral                    {zero_T[1]:.6f}")
print(f"band-bottom term            {zero_T[2]:.6f}")
print(f"Fermi-edge series           {zero_T[3]:.6f}")
print(f"Oscillatory regime, T = {T_cold:.0f} K")
print(f"frequency F                 {frequency:.3f} T")
print(f"period in 1/B               {1/frequency:.4e} 1/T")
print(f"period in B near 10 T       {B**2/frequency:.5f} T")
print(f"X (p = 1)                   {X:.4f}")
print(f"R_T (p = 1)                 {R_T:.4f}")
print(f"fundamental amplitude       {fundamental:.3f} A/m")
print(f"M oscillatory, formula      {osc_cold:.3f} A/m")
print(f"M total, formula            {formula_cold:.3f} A/m")
print(f"M total, level sum          {total_cold:.3f} A/m")
print("One period: mu/w, B (T), M level sum (A/m), M formula (A/m)")
for ratio, field, direct, formula in scan:
    print(f"  {ratio:.2f}  {field:.5f}  {direct:.3f}  {formula:.3f}")
print(f"T=0 fundamental/|Landau|    {cold_ratio:.3f}")
print(f"T where the two are equal   {T_equal:.3f} K")
print(f"fixed density: shift of mu  {shift/w:.6f} w")
print(f"fixed density: M level sum  {M_fixed:.3f} A/m")
print("m* = 0.5 m, mu = 0.2 eV, 1 K: mu/w, M level sum, M formula (A/m)")
for ratio, direct, formula in spin_zero:
    print(f"  {ratio:.4f}  {direct:.4f}  {formula:.4f}")
print("all assertions hold")
```

Running it gives:

```
Model gas: m* = m, g = 2
chemical potential          0.500 eV
field B                     10.00 T
Landau spacing w            1.15768 meV
mu/w                        431.900
Fermi wavenumber            3.6226e+09 1/m
zero-field density          1.6056e+27 1/m^3
density of states D         4.8169e+27 1/(eV m^3)
Steady regime, T = 20 K, kT = 1.7235 meV
M Pauli, populations        25.8579 A/m
M Pauli, formula            25.8580 A/m
M Landau, level sum         -8.6193 A/m
ratio Landau/Pauli          -0.333333
M total, level sum          17.2386 A/m
chi Pauli  (SI, mu0 M/B)    3.2494e-06
chi Landau (SI, mu0 M/B)    -1.0831e-06
chi total  (SI, mu0 M/B)    2.1663e-06
ratio, partly degenerate gas (mu = -0.02 eV, 300 K, 10 T) -0.333304
ratio, m* = 0.2 m (0.5 eV, 20 K, 2 T)  -8.3333
Zero-temperature sum of (x0-n-1/2)^(3/2), x0 = 40.3
explicit sum                4123.657080
integral                    4124.037509
band-bottom term            -0.396764
Fermi-edge series           0.016337
Oscillatory regime, T = 1 K
frequency F                 4318.996 T
period in 1/B               2.3154e-04 1/T
period in B near 10 T       0.02315 T
X (p = 1)                   1.4693
R_T (p = 1)                 0.7139
fundamental amplitude       172.704 A/m
M oscillatory, formula      196.237 A/m
M total, formula            213.475 A/m
M total, level sum          213.459 A/m
One period: mu/w, B (T), M level sum (A/m), M formula (A/m)
  432.00  9.99768  162.441  162.600
  432.25  9.99189  -119.680  -119.556
  432.50  9.98612  -88.717  -88.844
  432.75  9.98035  117.725  117.572
T=0 fundamental/|Landau|    28.066
T where the two are equal   3.936 K
fixed density: shift of mu  0.004296 w
fixed density: M level sum  213.781 A/m
m* = 0.5 m, mu = 0.2 eV, 1 K: mu/w, M level sum, M formula (A/m)
  86.1875  25.1099  25.1030
  86.4375  -23.7377  -23.7421
all assertions hold
```
